# How interface states raise the subthreshold swing of a MOSFET: test program

```python
"""Subthreshold swing of a MOSFET with a uniform interface-state density.

Result under test: at equal weak-inversion current the states raise the swing by
    delta_S = ln(10) * (kT/q) * q^2 * D_it / C_ox,
about 14 mV per decade for D_it = 1e12 cm^-2 eV^-1, 5 nm SiO2 and 300 K.
D_it: states per area and energy; C_ox: oxide capacitance per area;
psi: surface potential; N_A: acceptor density; n_i: intrinsic density.
The direct calculation integrates trap occupation and electron density, finds
one decade of electron sheet charge, and subtracts the two gate voltages.
Current is proportional to sheet charge at small fixed drain voltage.
"""
import numpy as np
from scipy.constants import e as q, k as k_B, epsilon_0
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

T = 300.0
t_ox = 5e-9
eps_ox = 3.9 * epsilon_0
eps_si = 11.7 * epsilon_0
n_i = 1e16
gap = 1.12                       # band gap divided by q, in volts
N_A_main = 1e23
D_it_cm_eV = 1e12
D_it = D_it_cm_eV * 1e4 / q      # m^-2 J^-1
V_T = k_B * T / q
C_ox = eps_ox / t_ox


def bulk_potential(N_A):
    return V_T * np.log(N_A / n_i)


def surface_field(psi, N_A):
    """Field from the first integral of Poisson's equation."""
    x = psi / V_T
    n_bulk = n_i**2 / N_A
    integral = V_T * (N_A * (x + np.expm1(-x)) + n_bulk * (np.expm1(x) - x))
    return np.sqrt(2 * q * integral / eps_si)


def electron_charge(psi, N_A):
    """Magnitude of the electron sheet charge, by quadrature over potential."""
    n_bulk = n_i**2 / N_A

    def integrand(p):
        return q * n_bulk * np.expm1(p / V_T) / surface_field(p, N_A)

    # The layer below 0.1 V_T holds a negligible part of the electrons.
    middle = psi - 8 * V_T
    low = quad(integrand, 0.1 * V_T, middle, epsabs=0, epsrel=1e-10)[0]
    high = quad(integrand, middle, psi, epsabs=0, epsrel=1e-10)[0]
    return low + high


def trap_charge(psi, N_A, kind):
    """Signed trap charge per area; energies are measured from midgap."""
    if kind == "none":
        return 0.0
    fermi = psi - bulk_potential(N_A)

    def filled(u):
        return expit((fermi - u) / V_T)

    def empty(u):
        return 1.0 - filled(u)

    def integrate(function, a, b):
        inner = [p for p in (fermi - 5 * V_T, fermi, fermi + 5 * V_T)
                 if a < p < b]
        edges = [a] + inner + [b]
        return sum(quad(function, lo, hi, epsabs=1e-13, epsrel=1e-11)[0]
                   for lo, hi in zip(edges[:-1], edges[1:]))

    if kind == "acceptor":
        return -q**2 * D_it * integrate(filled, -gap / 2, gap / 2)
    donors = integrate(empty, -gap / 2, 0.0)
    acceptors = integrate(filled, 0.0, gap / 2)
    return q**2 * D_it * (donors - acceptors)


def gate_voltage(psi, N_A, kind):
    """Gate voltage measured from the work-function difference."""
    silicon = eps_si * surface_field(psi, N_A)
    return psi + (silicon - trap_charge(psi, N_A, kind)) / C_ox


def decade_ends(psi, N_A):
    """Surface potentials half a decade of current below and above psi."""
    centre = np.log(electron_charge(psi, N_A))
    half = np.log(10) / 2

    def mismatch(p, shift):
        return np.log(electron_charge(p, N_A)) - centre - shift

    lower = brentq(mismatch, psi - 0.06, psi, args=(-half,), xtol=1e-12)
    upper = brentq(mismatch, psi, psi + 0.06, args=(half,), xtol=1e-12)
    return lower, upper


def direct_swing(ends, N_A, kind):
    return gate_voltage(ends[1], N_A, kind) - gate_voltage(ends[0], N_A, kind)


# Derived formulas at the main operating point
phi_B = bulk_potential(N_A_main)
psi_0 = 1.5 * phi_B
u_0 = psi_0 - V_T
C_it = q**2 * D_it
C_d = np.sqrt(q * eps_si * N_A_main / (2 * u_0))
ideal = np.log(10) * V_T
S_free = ideal * (1 + C_d / C_ox)
S_traps = ideal * (1 + (C_d + C_it) / C_ox)
delta_simple = ideal * C_it / C_ox
factor = 1 / (1 - V_T / (2 * u_0))

# Poisson first integral against quadrature of the space charge
n_bulk_main = n_i**2 / N_A_main
charge_integral = quad(
    lambda p: q * (-N_A_main * np.expm1(-p / V_T)
                   + n_bulk_main * np.expm1(p / V_T)),
    0, psi_0, epsrel=1e-11)[0]
field_quad = np.sqrt(2 * charge_integral / eps_si)
assert abs(field_quad / surface_field(psi_0, N_A_main) - 1) < 1e-8

# Capacitances and logarithmic charge slope against finite differences
h = 2e-3
C_it_num = -(trap_charge(psi_0 + h, N_A_main, "acceptor")
             - trap_charge(psi_0 - h, N_A_main, "acceptor")) / (2 * h)
assert abs(C_it_num / C_it - 1) < 1e-5
C_d_num = eps_si * (surface_field(psi_0 + h, N_A_main)
                    - surface_field(psi_0 - h, N_A_main)) / (2 * h)
assert abs(C_d_num / C_d - 1) < 2e-3      # electrons add a small part
slope_num = np.log(electron_charge(psi_0 + h, N_A_main)
                   / electron_charge(psi_0 - h, N_A_main)) / (2 * h)
slope_formula = 1 / V_T - 1 / (2 * u_0)
assert abs(slope_num / slope_formula - 1) < 3e-3  # next order in V_T/u

# Swing from one full decade of current
ends = decade_ends(psi_0, N_A_main)
S_free_num = direct_swing(ends, N_A_main, "none")
S_traps_num = direct_swing(ends, N_A_main, "acceptor")
S_mixed_num = direct_swing(ends, N_A_main, "mixed")
delta_num = S_traps_num - S_free_num
assert abs(S_free_num / (S_free * factor) - 1) < 5e-3
assert abs(S_traps_num / (S_traps * factor) - 1) < 5e-3
assert abs(delta_num / (delta_simple * factor) - 1) < 3e-3
assert abs(delta_num / delta_simple - 1) < 0.03
assert round(delta_num * 1e3) == 14 and round(delta_simple * 1e3) == 14

# Trap type shifts the gate voltage but leaves the swing unchanged
V_free = gate_voltage(psi_0, N_A_main, "none")
shift_acceptor = gate_voltage(psi_0, N_A_main, "acceptor") - V_free
shift_mixed = gate_voltage(psi_0, N_A_main, "mixed") - V_free
assert abs(S_mixed_num - S_traps_num) < 1e-7
assert shift_acceptor - shift_mixed > 0.05

# Other dopings: the trap-free swing changes, the increase hardly does
doping_rows = []
for N_A in (1e22, 1e24):
    psi = 1.5 * bulk_potential(N_A)
    pair = decade_ends(psi, N_A)
    free = direct_swing(pair, N_A, "none")
    rise = direct_swing(pair, N_A, "acceptor") - free
    doping_rows.append((N_A, free, rise))
    assert abs(rise / delta_num - 1) < 0.01
assert doping_rows[1][1] - doping_rows[0][1] > 0.01

print(f"Temperature: {T:.0f} K")
print(f"Oxide thickness: {t_ox * 1e9:.1f} nm")
print(f"Relative permittivity, oxide: {eps_ox / epsilon_0:.1f}")
print(f"Relative permittivity, silicon: {eps_si / epsilon_0:.1f}")
print(f"Acceptor density: {N_A_main:.1e} m^-3")
print(f"Intrinsic density: {n_i:.1e} m^-3")
print(f"Band gap: {gap:.2f} eV")
print(f"Elementary charge: {q:.4e} C")
print(f"Interface-state density: {D_it_cm_eV:.1e} cm^-2 eV^-1")
print(f"Interface-state density, SI: {D_it:.4e} m^-2 J^-1")
print(f"Thermal voltage kT/q: {V_T * 1e3:.3f} mV")
print(f"Bulk potential phi_B: {phi_B:.4f} V")
print(f"Surface potential psi: {psi_0:.4f} V")
print(f"u = psi - kT/q: {u_0:.4f} V")
print(f"Oxide capacitance C_ox: {C_ox:.4e} F/m^2")
print(f"Trap capacitance C_it: {C_it:.4e} F/m^2")
print(f"Depletion capacitance C_d: {C_d:.4e} F/m^2")
print(f"Ratio C_it/C_ox: {C_it / C_ox:.4f}")
print(f"Ratio C_d/C_ox: {C_d / C_ox:.4f}")
print(f"Ideal swing ln(10)kT/q: {ideal * 1e3:.2f} mV/decade")
print(f"Usual formula, no traps: {S_free * 1e3:.2f} mV/decade")
print(f"Usual formula, with traps: {S_traps * 1e3:.2f} mV/decade")
print(f"Usual formula, increase: {delta_simple * 1e3:.2f} mV/decade")
print(f"Correction factor 1/(1-kT/(2qu)): {factor:.4f}")
print(f"Corrected increase: {delta_simple * factor * 1e3:.2f} mV/decade")
print(f"Lower end of current decade, psi: {ends[0]:.4f} V")
print(f"Upper end of current decade, psi: {ends[1]:.4f} V")
print(f"Direct swing, no traps: {S_free_num * 1e3:.2f} mV/decade")
print(f"Direct swing, with traps: {S_traps_num * 1e3:.2f} mV/decade")
print(f"Direct increase: {delta_num * 1e3:.2f} mV/decade")
print(f"Gate shift at fixed current, all acceptors: "
      f"{shift_acceptor * 1e3:.1f} mV")
print(f"Gate shift, donors below and acceptors above midgap: "
      f"{shift_mixed * 1e3:.1f} mV")
for N_A, free, rise in doping_rows:
    print(f"N_A = {N_A:.0e} m^-3: direct swing without traps "
          f"{free * 1e3:.2f}, increase {rise * 1e3:.2f} mV/decade")
print("all assertions hold")
```

Printed output:

```
Temperature: 300 K
Oxide thickness: 5.0 nm
Relative permittivity, oxide: 3.9
Relative permittivity, silicon: 11.7
Acceptor density: 1.0e+23 m^-3
Intrinsic density: 1.0e+16 m^-3
Band gap: 1.12 eV
Elementary charge: 1.6022e-19 C
Interface-state density: 1.0e+12 cm^-2 eV^-1
Interface-state density, SI: 6.2415e+34 m^-2 J^-1
Thermal voltage kT/q: 25.852 mV
Bulk potential phi_B: 0.4167 V
Surface potential psi: 0.6250 V
u = psi - kT/q: 0.5992 V
Oxide capacitance C_ox: 6.9063e-03 F/m^2
Trap capacitance C_it: 1.6022e-03 F/m^2
Depletion capacitance C_d: 1.1769e-03 F/m^2
Ratio C_it/C_ox: 0.2320
Ratio C_d/C_ox: 0.1704
Ideal swing ln(10)kT/q: 59.53 mV/decade
Usual formula, no traps: 69.67 mV/decade
Usual formula, with traps: 83.48 mV/decade
Usual formula, increase: 13.81 mV/decade
Correction factor 1/(1-kT/(2qu)): 1.0220
Corrected increase: 14.11 mV/decade
Lower end of current decade, psi: 0.5946 V
Upper end of current decade, psi: 0.6555 V
Direct swing, no traps: 71.29 mV/decade
Direct swing, with traps: 85.42 mV/decade
Direct increase: 14.13 mV/decade
Gate shift at fixed current, all acceptors: 178.2 mV
Gate shift, donors below and acceptors above midgap: 48.3 mV
N_A = 1e+22 m^-3: direct swing without traps 64.75, increase 14.19 mV/decade
N_A = 1e+24 m^-3: direct swing without traps 91.25, increase 14.09 mV/decade
all assertions hold
```
